# How much cracking lets gas match oxygen transport through an oxide scale?: a numerical check

```python
"""Crack area fraction at which gas flow through cracks equals oxygen flow
through the intact scale.  Result under test:
    f = r/(1+r),  r = c_O*k_p/(2*c_g) * (1/D_m + 1/D_K + 4/(v*L))
for a crack base that takes up all arriving oxygen, and
    r_heal = sqrt(tau/(t0+tau))
for a base that has been healing for a time tau in a scale of age t0,
while the film limits uptake and entry through the crack walls is small.
c_O: O atoms in oxide (mol/m3); k_p: parabolic constant, L^2 = 2*k_p*t;
c_g: O2 in outer gas (mol/m3); D_m: molecular diffusivity; D_K = 2*w*v/3:
wall-collision diffusivity of a slit of width w (too low for L >> w);
v: mean O2 speed;
L: scale thickness.  SI units inside, engineering units in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import j0

# ---------- rough inputs: alumina scale in air ----------
temp_c = 1100.0
temp = temp_c + const.zero_Celsius
thickness = 2.0e-6
age = 100 * 3600.0
width = 0.5e-6
x_o2 = 0.21
p_air = x_o2                      # atm, total pressure 1 atm
p_inner = 1e-29                   # atm, at the metal/oxide interface
density, molar_mass = 3950.0, 0.10196
d_room = 0.2e-4                   # O2 in N2 at 300 K, m2/s
heal_time = 10.0
fast_factor = 30.0
low_sticking = 0.01
gas_layer = 1.0e-3

# ---------- derived formulas ----------
c_oxide = 3 * density / molar_mass
k_p = thickness**2 / (2 * age)
j_oxide = c_oxide * k_p / thickness
c_gas = p_air * const.atm / (const.R * temp)
speed = np.sqrt(8 * const.R * temp / (np.pi * 0.031998))
d_mol = d_room * (temp / 300.0)**1.75
mfp = 3 * d_mol / speed
d_wall = 2 * width * speed / 3
d_eff = 1 / (1 / d_mol + 1 / d_wall)


def transmission_formula(w, depth, free_path, sticking=1.0):
    """Fraction of molecules entering the mouth that is captured at the base."""
    inverse_d = 3 / free_path + 3 / (2 * w)       # 1/D in units of 1/v
    return 1 / (1 + depth * inverse_d / 4 + 1 / sticking - 1)


trans = transmission_formula(width, thickness, mfp)
j_gas = 2 * c_gas * speed / 4 * trans
ratio = c_oxide * k_p / (2 * c_gas) * (
    1 / d_mol + 1 / d_wall + 4 / (speed * thickness))
f_star = ratio / (1 + ratio)
ratio_wide = c_oxide * k_p / (2 * c_gas * d_mol)
ratio_heal = np.sqrt(heal_time / (age + heal_time))
f_heal = ratio_heal / (1 + ratio_heal)
ratio_fast = ratio_heal / np.sqrt(fast_factor)
f_fast = ratio_fast / (1 + ratio_fast)
h_switch = ratio * thickness
h_heal = np.sqrt(2 * k_p * heal_time)
p_switch = p_air * ratio / ratio_heal

# ---------- test: follow molecules through the slit ----------
rng = np.random.default_rng(7)


def simulate_slit(w, depth, free_path, sticking, count):
    """Random flights with diffuse walls and isotropic gas collisions."""
    y = w * rng.random(count)
    z = np.zeros(count)
    uz = np.sqrt(rng.random(count))
    uy = np.sqrt(1 - uz**2) * np.cos(2 * np.pi * rng.random(count))
    captured = 0
    while y.size:
        n = y.size
        to_hit = -free_path * np.log(1 - rng.random(n))
        to_wall = np.where(uy > 0, w - y, -y) / uy
        to_end = np.where(uz > 0, depth - z, -z) / uz
        step = np.minimum(np.minimum(to_hit, to_wall), to_end)
        at_end = to_end <= step
        at_wall = (to_wall <= step) & ~at_end
        y = np.clip(y + step * uy, 0, w)
        z = np.clip(z + step * uz, 0, depth)
        at_base = at_end & (uz > 0)
        stuck = at_base & (rng.random(n) < sticking)
        captured += int(stuck.sum())
        back = at_base & ~stuck
        alive = ~at_end | back
        # new directions: isotropic in gas, cosine law at solid surfaces
        cos_n = np.sqrt(rng.random(n))
        side = np.sqrt(1 - cos_n**2) * np.cos(2 * np.pi * rng.random(n))
        iso_z = 2 * rng.random(n) - 1
        iso_y = np.sqrt(1 - iso_z**2) * np.cos(2 * np.pi * rng.random(n))
        new_y = np.where(at_wall, np.where(uy > 0, -cos_n, cos_n), iso_y)
        new_z = np.where(at_wall, side, iso_z)
        new_y = np.where(back, side, new_y)
        new_z = np.where(back, -cos_n, new_z)
        y = np.where(at_wall, np.where(uy > 0, w, 0.0), y)
        y, z, uy, uz = y[alive], z[alive], new_y[alive], new_z[alive]
    return captured / count


um = 1e-6
slit_cases = [(width / um, thickness / um, mfp / um, 1.0),
              (width / um, thickness / um, 1e6, 1.0),
              (width / um, thickness / um, 0.1 * width / um, 1.0),
              (width / um, thickness / um, mfp / um, 0.3)]
simulated = [simulate_slit(*case, 60000) for case in slit_cases]
slit_errors = [transmission_formula(*case) / sim - 1
               for case, sim in zip(slit_cases, simulated)]
# the formula is an interpolation; 15 % is the accuracy claimed for these cases
assert max(abs(e) for e in slit_errors) < 0.15, slit_errors

# ---------- test: equality of flows, from growth curve and simulation ------
dt = 10.0
growth_rate = thickness * (np.sqrt(1 + dt / age)
                           - np.sqrt(1 - dt / age)) / (2 * dt)
flow_intact = (1 - f_star) * c_oxide * growth_rate
flow_crack = f_star * 2 * c_gas * speed / 4 * simulated[0]
assert abs(flow_crack / flow_intact - 1) < 0.15


# ---------- test: Wagner integral and its weak pressure dependence ---------
def oxide_factor(p):
    """k_p at outer pressure p relative to air, for D_O ~ p^(-1/6)."""
    return ((1 - (p_inner / p)**(1 / 6))
            / (1 - (p_inner / p_air)**(1 / 6)))


def wagner_integral(p):
    top = np.log(p / p_inner)
    return quad(lambda s: np.exp(-s / 6), 0, top, epsabs=1e-12, limit=200)[0]


for p_test in (1e-28, 1e-20, 1e-8):
    direct = wagner_integral(p_test) / wagner_integral(p_air)
    assert abs(direct / oxide_factor(p_test) - 1) < 1e-7


# ---------- test: gas and healing film in series ----------
def crack_uptake(film, p_out, growth=1.0):
    """O-atom flux when gas path and film must carry the same flux."""
    def film_flux(p):
        return growth * c_oxide * k_p * oxide_factor(p) / film

    def mismatch(log_p):
        p = np.exp(log_p)
        return j_gas * (p_out - p) / p_air - film_flux(p)
    root = brentq(mismatch, np.log(p_inner), np.log(p_out), xtol=1e-12)
    return film_flux(np.exp(root))


for multiple in (0.3, 0.8, 1.25, 3.0):
    film = multiple * h_switch
    expected = min(j_gas, c_oxide * k_p / film)
    assert abs(crack_uptake(film, p_air) / expected - 1) < 0.01
film_limit = c_oxide * k_p / h_heal
assert abs(crack_uptake(h_heal, 3 * p_switch) / film_limit - 1) < 0.01
assert abs(crack_uptake(h_heal, p_switch / 3) / (film_limit / 3) - 1) < 0.01

# ---------- test: growth of the healing film in time ----------
for growth, predicted in ((1.0, ratio_heal), (fast_factor, ratio_fast)):
    def rates(_, squares):
        film, scale = np.sqrt(squares * 1e-18)
        d_film = crack_uptake(film, p_air, growth) / c_oxide
        return [2 * film * d_film * 1e18, 2 * k_p * 1e18]
    start = [0.05**2, (thickness * 1e9)**2]       # squares in nm^2
    run = solve_ivp(rates, (0, heal_time), start, rtol=1e-8, atol=1e-8)
    assert run.success
    film, scale = np.sqrt(run.y[:, -1] * 1e-18)
    found = (c_oxide * k_p / scale) / crack_uptake(film, p_air, growth)
    assert abs(found / predicted - 1) < 0.01

# ---------- neglected effect: Stefan flow ----------
stefan = -np.log(1 - x_o2) / x_o2
mesh = np.linspace(0, 1, 21)
bvp = solve_bvp(lambda s, x, q: np.array([-q[0] * (1 - x[0])]),
                lambda a, b, q: np.array([a[0] - x_o2, b[0]]),
                mesh, np.array([x_o2 * (1 - mesh)]), p=[x_o2], tol=1e-8)
assert bvp.success and abs(bvp.p[0] / x_o2 / stefan - 1) < 1e-5


# ---------- neglected effect: spreading of gas flow outside the mouth ------
def spread_log(layer, w):
    return np.log(16 * layer / (np.pi * w))


k = np.linspace(1e-9, 400, 400001)                # half-width of slit = 1
spread_direct = simpson(j0(k) * np.tanh(20 * k) / k, x=k)
assert abs(spread_direct - spread_log(20.0, 2.0)) < 2e-3
r_spread = width * spread_log(gas_layer, width) / (np.pi * d_mol)
r_crack = 4 / (speed * trans)
spread_share = r_spread / r_crack


# ---------- neglected effect: oxygen entering through crack walls ----------
def wall_excess(cut):
    """Extra flow per wall beyond distance cut (in units of L)."""
    return -2 / np.pi * np.log(1 - np.exp(-np.pi * cut))


cells = 80
step = 1 / cells
ny, nx = cells - 1, 4 * cells - 1
second = lambda n: diags([1, -2, 1], [-1, 0, 1], shape=(n, n))
laplace = (kron(second(nx), identity(ny))
           + kron(identity(nx), second(ny))).tocsc()
source = np.zeros((nx, ny))
source[0] = -(1 - step * np.arange(1, cells))
field = spsolve(laplace, source.ravel()).reshape(nx, ny)
excess_flux = (4 * field[:, 0] - field[:, 1]) / (2 * step)
first = cells // 4 - 1                            # distance L/4 from wall
excess_direct = trapezoid(excess_flux[first:], dx=step)
assert abs(excess_direct / wall_excess(0.25) - 1) < 0.01
wall_share = 2 * wall_excess(h_heal / thickness) / (width / h_heal)

# ---------- neglected effect: poor capture at the base ----------
trans_low = transmission_formula(width, thickness, mfp, low_sticking)
f_low = j_oxide / (j_oxide + j_gas * trans_low / trans)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}g} {unit}")


print("Inputs (rough, alumina scale in air)")
show("temperature", temp_c, "C", 4)
show("scale thickness L", thickness * 1e6, "um")
show("scale age t0", age / 3600, "h")
show("crack width w", width * 1e6, "um")
show("O2 pressure outside", p_air, "atm")
show("O2 pressure at metal", p_inner, "atm")
show("oxide density", density / 1000, "g/cm3")
show("O2-N2 diffusivity at 300 K", d_room * 1e4, "cm2/s")
print("Intact oxide")
show("O atoms in oxide c_O", c_oxide * 1e-6, "mol/cm3")
show("parabolic constant k_p", k_p * 1e4, "cm2/s")
show("intact flux J_ox", j_oxide * 1e-4, "mol O/(cm2 s)")
print("Gas in crack")
show("O2 density c_g", c_gas * 1e-6, "mol/cm3")
show("mean O2 speed v", speed, "m/s")
show("molecular diffusivity D_m", d_mol * 1e4, "cm2/s")
show("transport mean free path 3 D_m/v", mfp * 1e6, "um")
show("wall diffusivity D_K", d_wall * 1e4, "cm2/s")
show("combined diffusivity D", d_eff * 1e4, "cm2/s")
show("transmission W, formula", trans, "(no unit)")
show("transmission W, simulated", simulated[0], "(no unit)")
show("largest formula-simulation difference, 4 slit cases",
     100 * max(abs(e) for e in slit_errors), "%", 2)
show("gas capacity J_g", j_gas * 1e-4, "mol O/(cm2 s)")
print("Equality, base takes up all oxygen")
show("critical fraction f*", f_star, "(no unit)")
show("spacing of parallel cracks at f*", width / f_star, "m")
show("f* from molecular diffusion resistance alone", ratio_wide / (1 + ratio_wide), "(no unit)")
show("film thickness h* where gas control ends", h_switch * 1e9, "nm")
print("Equality, healing base")
show("healing time", heal_time, "s")
show("film thickness h", h_heal * 1e9, "nm")
show("critical fraction, healed", 100 * f_heal, "%")
show("crack spacing, healed", width / f_heal * 1e6, "um")
show("ratio of healed fraction to f*", f_heal / f_star, "(no unit)")
show("O2 pressure at crack mouth where gas takes control, if k_p is constant", p_switch, "atm")
print("Neglected effects")
show("growth factor of transient oxide", fast_factor, "(no unit)")
show("healed fraction with transient oxide", 100 * f_fast, "%")
show("Stefan flow, largest gain in gas flux", 100 * (stefan - 1), "%")
show("stagnant gas layer", gas_layer * 1e3, "mm")
show("mouth spreading, added gas resistance", 100 * spread_share, "%")
show("wall ingress relative to healed base, low estimate from sharp cut-off", 100 * wall_share, "%")
show("low capture probability", low_sticking, "(no unit)")
show("f* at low capture probability", f_low, "(no unit)")
print("every check passed")
```

Running it gives:

```
Inputs (rough, alumina scale in air)
temperature: 1100 C
scale thickness L: 2 um
scale age t0: 100 h
crack width w: 0.5 um
O2 pressure outside: 0.21 atm
O2 pressure at metal: 1e-29 atm
oxide density: 3.95 g/cm3
O2-N2 diffusivity at 300 K: 0.2 cm2/s
Intact oxide
O atoms in oxide c_O: 0.116 mol/cm3
parabolic constant k_p: 5.56e-14 cm2/s
intact flux J_ox: 3.23e-11 mol O/(cm2 s)
Gas in crack
O2 density c_g: 1.86e-06 mol/cm3
mean O2 speed v: 953 m/s
molecular diffusivity D_m: 2.86 cm2/s
transport mean free path 3 D_m/v: 0.902 um
wall diffusivity D_K: 3.18 cm2/s
combined diffusivity D: 1.51 cm2/s
transmission W, formula: 0.24 (no unit)
transmission W, simulated: 0.239 (no unit)
largest formula-simulation difference, 4 slit cases: 4.1 %
gas capacity J_g: 0.0213 mol O/(cm2 s)
Equality, base takes up all oxygen
critical fraction f*: 1.51e-09 (no unit)
spacing of parallel cracks at f*: 330 m
f* from molecular diffusion resistance alone: 6.05e-10 (no unit)
film thickness h* where gas control ends: 3.03e-06 nm
Equality, healing base
healing time: 10 s
film thickness h: 10.5 nm
critical fraction, healed: 0.524 %
crack spacing, healed: 95.4 um
ratio of healed fraction to f*: 3.46e+06 (no unit)
O2 pressure at crack mouth where gas takes control, if k_p is constant: 6.03e-08 atm
Neglected effects
growth factor of transient oxide: 30 (no unit)
healed fraction with transient oxide: 0.0961 %
Stefan flow, largest gain in gas flux: 12.2 %
stagnant gas layer: 1 mm
mouth spreading, added gas resistance: 29.3 %
wall ingress relative to healed base, low estimate from sharp cut-off: 11 %
low capture probability: 0.01 (no unit)
f* at low capture probability: 3.75e-08 (no unit)
every check passed
```
